# Shorter cycle time, stronger correction: which one speeds up yield learning?

## Question

A logic line needs 70 days from wafer start to electrical test. Its excess defect density is corrected from test results. The correction strength is set for the fastest asymptotic decay. One condition is then changed:

1. Cycle time falls to 56 days, and the strength is reset to its new optimum.
2. Cycle time falls to 56 days, and the strength stays as it was.
3. Cycle time rises to 84 days, and the strength stays as it was.
4. Strength is doubled at the old cycle time.
5. Strength is multiplied by 5 at the old cycle time.
6. The initial excess is doubled.

Does the decay rate rise or fall, and by how much?

## Model and conventions

- $x(t)$: defect density of wafers started at time $t$, minus a constant target. Negative $x$ means a density below target.
- $T$: time from start to test. Analysis and action add no further delay.
- $k>0$: constant correction strength, in 1/day. Time is counted in days.
- No new disturbance enters, and the law is linear for both signs of $x$:

$$\frac{dx}{dt}=-k\,x(t-T).$$

Insert $x=e^{st}$ and set $z=sT$, $K=kT$:

$$z\,e^{z}=-K .$$

Write $z=-a+i\theta$. A mode decays at the rate $a/T$. For a linear equation with one constant delay, the root with the smallest $a$ governs long times. Define

$$r=\frac{a_{\min}}{T}.$$

Positive $r$ means decay, negative $r$ growth. A factor that is a power of $t$ leaves $r$ unchanged.

## The limit

Roots come in conjugate pairs, so take $\theta\ge 0$. Real and imaginary parts of $z=-Ke^{-z}$ give

$$a=Ke^{a}\cos\theta,\qquad \theta=Ke^{a}\sin\theta .$$

**Case $K\le 1/e$.**

- Real roots obey $ae^{-a}=K$. The left side rises from 0 to $1/e$ on $0\le a\le 1$, so one root lies in $0<a\le 1$.
- For $\theta>0$, $\sin\theta<\theta$ requires $Ke^{a}>1$, hence $a>\ln(1/K)\ge 1$.
- The real root therefore governs. Its $a$ rises with $K$ and reaches 1 at $K=1/e$.

**Case $K>1/e$.**

- The maximum of $ae^{-a}$ is $1/e$, so no real root exists. Every mode oscillates: $x$ overshoots the target.
- Dividing the two equations gives

$$a=\theta\cot\theta,\qquad K=\frac{\theta}{\sin\theta}\,e^{-\theta\cot\theta}.$$

- On $0<\theta<\pi$:

$$\frac{da}{d\theta}=\frac{\sin\theta\cos\theta-\theta}{\sin^2\theta}<0,\qquad
\frac{d\ln K}{d\theta}=\frac{(1-\theta\cot\theta)^2+\theta^2}{\theta}>0 .$$

- $K$ runs from $1/e$ to infinity on this interval. Each $K>1/e$ thus has one root there, and its $a$ falls from 1 as $K$ grows.
- This root governs. Since $\sin\theta>0$, any other root has $\theta_2>2\pi$. Suppose $a_2\le a_1$. From $|z|=Ke^{a}$ follows $|z_2|\le|z_1|$.
  - If $a_1\ge 0$, then $\theta_1\le\pi/2$ and $|z_1|^2<1+\pi^2/4<4\pi^2<|z_2|^2$: a contradiction.
  - If $a_1<0$, then $a_2^2\ge a_1^2$ and $\theta_2>\theta_1$, so $|z_2|>|z_1|$: a contradiction.
- $a=0$ at $\theta=\pi/2$, where $K=\pi/2$. Beyond it $a<0$.

**Result.**

$$r\le\frac1T,\quad\text{with equality at } kT=\frac1e;\qquad kT>\frac1e:\ \text{overshoot};\qquad kT>\frac{\pi}{2}:\ \text{growth}.$$

Baseline: $T_0$ = 70 days, $k_0=1/(eT_0)$ = 0.00526 per day, $r_0=1/T_0$ = 0.0143 per day.

## Prediction by reasoning

**Tool: behaviour near the optimum.** Put $z=-(1-\delta)$, with $\delta$ allowed to be complex. Then

$$eK=(1-\delta)e^{\delta}=1-\frac{\delta^2}{2}-\frac{\delta^3}{3}-\dots$$

For $eK=1-\eta$ with small $\eta>0$, the governing root has

$$a\approx 1-\sqrt{2\eta}+\frac{2\eta}{3}.$$

For $eK=1+\epsilon$ with small $\epsilon>0$, the square root is imaginary and goes into $\theta$. What remains is

$$a\approx 1-\frac{2\epsilon}{3}.$$

Below the optimum the loss starts as a square root; above it, linearly.

**Change 1: shorter $T$, $k$ reset. Rate rises.** The product $kT$ stays at $1/e$, so $r=1/T$. The rate grows by the factor $T_0/T$ = 1.25. The reset raises $k$ by the same factor.

**Change 2: shorter $T$, $k$ kept. Rate falls.**

- In a decaying real mode, old results show a larger excess than the present one: $x(t-T)=e^{rT}x(t)$.
- The correction acts on this larger value, so $r=ke^{rT}$. Fresher data show a smaller excess and, at unchanged $k$, trigger a smaller correction.
- Size: $\eta=1-T/T_0$ = 0.200, and

$$\frac{r}{r_0}\approx\frac{1-\sqrt{2\eta}+2\eta/3}{1-\eta},$$

which is 0.626.

**Change 3: longer $T$, $k$ kept. Rate falls, and overshoot appears.**

- Now $kT>1/e$. The correction continues on old results after the excess has gone.
- Size: $\epsilon=T/T_0-1$ = 0.200, and

$$\frac{r}{r_0}\approx\frac{1-2\epsilon/3}{1+\epsilon},$$

which is 0.722.

**Change 4: $k$ doubled. Rate falls, and overshoot appears.**

- $K=2/e$ lies between $1/e$ and $\pi/2$: oscillation that still decays.
- Size: bracket $\theta$ with two angles. $\theta=\pi/3$ gives $K$ = 0.661, and $\theta=3\pi/8$ gives $K$ = 0.783. The value $2/e$ = 0.736 lies between them.
- Since $a$ falls with $K$,

$$\frac{3\pi}{8}(\sqrt2-1)<\frac{r}{r_0}<\frac{\pi}{3\sqrt3},$$

that is, between 0.488 and 0.605.

**Change 5: $k$ times 5. Decay turns into growth.**

- The stability limit allows a factor $e\pi/2$ = 4.27 on $k_0$. Five exceeds it.
- Size: expand about $\theta=\pi/2$. There $da/d\theta=-\pi/2$ and $d\ln K/d\theta=2/\pi+\pi/2$, so

$$a\approx-\frac{\pi^2}{4+\pi^2}\,\ln\frac{2K}{\pi}.$$

This gives $r/r_0\approx$ −0.112.

**Change 6: initial excess doubled. Rate unchanged.** The equation is linear. Doubling $x$ over the whole initial interval of length $T$ doubles $x$ at each later time. The roots do not contain the initial values.

## Calculation

For change 2, solve $ae^{-a}=K$ on $0<a<1$. For changes 3 to 5, solve $K=(\theta/\sin\theta)\,e^{-\theta\cot\theta}$ for $\theta$ on $0<\theta<\pi$ and insert it into $a=\theta\cot\theta$. Then $r=a/T$.

| Change | $kT$ | $r$ (1/day) | $r/r_0$, reasoned | $r/r_0$, calculated |
|---|---|---|---|---|
| Baseline | 0.368 | 0.0143 | 1 | 1 |
| 1. $T$ shorter, $k$ reset | 0.368 | 0.0179 | 1.25 | 1.25 |
| 2. $T$ shorter, $k$ kept | 0.294 | 0.00842 | 0.626 | 0.590 |
| 3. $T$ longer, $k$ kept | 0.441 | 0.0105 | 0.722 | 0.732 |
| 4. $k$ doubled | 0.736 | 0.00758 | 0.488 to 0.605 | 0.531 |
| 5. $k$ times 5 | 1.84 | −0.00161 | −0.112 | −0.113 |
| 6. Initial excess doubled | 0.368 | 0.0143 | 1 | 1 |

All predicted signs are confirmed. In change 4 the governing mode changes sign every $\pi T_0/\theta$ = 194 days.

## Check in the time domain

Let $x=x_0$ up to $t=0$, and set $\tau=t/T$. Integrating over one delay interval after another gives

$$\frac{x}{x_0}=\sum_{n=0}^{\lfloor\tau\rfloor+1}\frac{(-K)^n(\tau-n+1)^n}{n!}.$$

Proof: the derivative of term $n$ with respect to $\tau$ is $-K$ times term $n-1$ taken at $\tau-1$. Each new term with $n\ge1$ starts from zero at $\tau=n-1$, so $x$ is continuous.

Fraction of the initial excess left after 700 days:

| Case | $x/x_0$ |
|---|---|
| Baseline | 3.79 × 10⁻⁴ |
| 1. $T$ shorter, $k$ reset | 3.79 × 10⁻⁵ |
| 2. $T$ shorter, $k$ kept | 0.00325 |

The order agrees with the rates. Shorter cycle time with reset strength leaves less excess than the baseline; shorter cycle time with the old strength leaves more.

## Answer

- From the optimum, changing $k$ alone in either direction lowers the asymptotic rate.
- Changing $T$ alone, by the amounts in changes 2 and 3, lowers it as well.
- Shortening $T$ raises the limit $1/T$. The line reaches the new limit when $k$ is raised by the factor $T_0/T$.